# Classical Harmonic Free-Energy Difference Between C49 and C54 TiSi₂: verification in Python

```python
"""
Result under test: for two harmonic crystals with equal numbers of each atom,
the classical free-energy difference per formula unit is
    dF = dE + k T L,   L = sum of ln(omega_B / omega_A) over 9 modes,
with no Planck constant. A stands for C49 and B for C54 TiSi2; both are MX2
layer models with round parameters, not the real crystal structures.
Phi: force-constant matrix (N/m); omega: angular frequency (rad/s);
dE: static energy difference B - A; T: temperature; k: Boltzmann constant.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

k, hbar, h = const.k, const.hbar, const.h
eV, amu = const.e, const.atomic_mass
meV = 1e-3 * eV

MASS = {"M": 48 * amu, "X": 28 * amu}
INTERLAYER = {"MM": 20.0, "MX": 30.0, "XX": 40.0}
PHASES = {
    "A": {"layers": "MMXXXX", "plane": {"M": 30.0, "X": 35.0}},
    "B": {"layers": "MXMXXX", "plane": {"M": 30.0, "X": 30.0}},
}
static_difference = 0.020 * eV
GRID = (48, 48, 8)


def bond(layers, j):
    return INTERLAYER["".join(sorted(layers[j] + layers[(j + 1) % 6]))]


def force_constants(name, grid=GRID, offset=0.5):
    """Bloch force-constant matrices for one displacement component."""
    layers, plane = PHASES[name]["layers"], PHASES[name]["plane"]
    axes = [2 * np.pi * (np.arange(n) + offset) / n for n in grid]
    qa, qb, qc = [q.ravel() for q in np.meshgrid(*axes, indexing="ij")]
    phi = np.zeros((qa.size, 6, 6), dtype=complex)
    for j in range(6):
        nxt, g = (j + 1) % 6, bond(layers, j)
        phase = np.exp(1j * qc) if nxt == 0 else np.ones(qc.size)
        phi[:, j, j] += plane[layers[j]] * (4 - 2*np.cos(qa) - 2*np.cos(qb)) + g
        phi[:, nxt, nxt] += g
        phi[:, j, nxt] -= g * phase
        phi[:, nxt, j] -= g * phase.conj()
    return phi


def squared_frequencies(name, grid=GRID, offset=0.5, mass=MASS):
    m = np.array([mass[s] for s in PHASES[name]["layers"]])
    dyn = force_constants(name, grid, offset) / np.sqrt(np.outer(m, m))
    return np.linalg.eigvalsh(dyn)


def per_formula(values):
    """Sum over modes per formula unit: 3 components, 2 units per cell."""
    return 3 * values.sum() / (2 * values.shape[0])


def quantum_free_energy(omega, T, scale=1.0):
    """Vibrational free energy per formula unit, with hbar times scale."""
    x = scale * hbar * omega / (k * T)
    return k * T * per_formula(x / 2 + np.log(-np.expm1(-x)))


w = {p: np.sqrt(squared_frequencies(p)) for p in "AB"}
L = per_formula(np.log(w["B"])) - per_formula(np.log(w["A"]))


def quantum_difference(T, scale=1.0):
    return (quantum_free_energy(w["B"], T, scale)
            - quantum_free_energy(w["A"], T, scale))


# Classical partition function of two coupled coordinates by quadrature.
T0 = 1000.0
stiff = np.array([[70.0, -30.0], [-30.0, 110.0]])
m2 = np.array([MASS["M"], MASS["X"]])
u = np.linspace(-8, 8, 401)
length = np.sqrt(k * T0 / 30.0)
xx, yy = np.meshgrid(u * length, u * length, indexing="ij")
energy = 0.5 * (stiff[0, 0]*xx**2 + 2*stiff[0, 1]*xx*yy + stiff[1, 1]*yy**2)
log_z = np.log(np.exp(-energy / (k*T0)).sum() * ((u[1] - u[0]) * length)**2)
for m in m2:
    p = np.linspace(-10, 10, 801) * np.sqrt(m * k * T0)
    log_z += np.log(np.exp(-p**2 / (2*m*k*T0)).sum() * (p[1] - p[0]) / h)
w_pair = np.sqrt(np.linalg.eigvalsh(stiff / np.sqrt(np.outer(m2, m2))))
assert abs(log_z - np.log(k*T0 / (hbar*w_pair)).sum()) < 1e-8

# Quantum closed form against an explicit sum over oscillator levels.
x_test = 0.7
levels = np.exp(-x_test * (np.arange(200) + 0.5)).sum()
one_mode = np.array([[x_test * k * T0 / hbar]])
assert abs(quantum_free_energy(one_mode, T0) / (k*T0)
           + 1.5 * np.log(levels)) < 1e-10

# Bloch spectrum against a finite periodic crystal built bond by bond.
small = (3, 3, 2)
for name in "AB":
    lay, plane = PHASES[name]["layers"], PHASES[name]["plane"]
    height = 6 * small[2]
    index = np.arange(9 * height).reshape(3, 3, height)
    big = np.zeros((index.size, index.size))
    for a in range(3):
        for b in range(3):
            for c in range(height):
                i = index[a, b, c]
                kp = plane[lay[c % 6]]
                links = [(index[(a+1) % 3, b, c], kp),
                         (index[a, (b+1) % 3, c], kp),
                         (index[a, b, (c+1) % height], bond(lay, c % 6))]
                for j, g in links:
                    big[i, i] += g
                    big[j, j] += g
                    big[i, j] -= g
                    big[j, i] -= g
    m_all = np.array([MASS[lay[c % 6]] for c in range(height)] * 9)
    real = np.linalg.eigvalsh(big / np.sqrt(np.outer(m_all, m_all)))
    bloch = np.sort(squared_frequencies(name, small, 0.0).ravel())
    assert np.allclose(real, bloch, rtol=1e-8, atol=1e-9 * real.max())

# Masses drop out: L from determinants of force constants alone.
logdet = {p: np.linalg.slogdet(force_constants(p))[1] for p in "AB"}
L_det = 0.5 * 3 * (logdet["B"].mean() - logdet["A"].mean()) / 2
assert abs(L_det - L) < 1e-8
light = {"M": 24 * amu, "X": 20 * amu}
w_light = {p: np.sqrt(squared_frequencies(p, mass=light)) for p in "AB"}
L_light = per_formula(np.log(w_light["B"])) - per_formula(np.log(w_light["A"]))
dq_light = (quantum_free_energy(w_light["B"], 300.0)
            - quantum_free_energy(w_light["A"], 300.0))
assert abs(L_light - L) < 1e-8
assert abs(dq_light - quantum_difference(300.0)) > 0.05 * meV

# Grid refinement, and omission of the uniform translations.
coarse = {p: np.log(squared_frequencies(p, (24, 24, 4))) / 2 for p in "AB"}
L_coarse = per_formula(coarse["B"]) - per_formula(coarse["A"])
assert abs(L_coarse - L) < 1e-3
log_sum = {}
for name in "AB":
    w2 = np.sort(squared_frequencies(name, GRID, 0.0).ravel())
    assert abs(w2[0]) < 1e-10 * w2[-1] and w2[1] > 1e-6 * w2[-1]
    log_sum[name] = 3 * 0.5 * np.log(w2[1:]).sum() / (2 * np.prod(GRID))
L_no_translation = log_sum["B"] - log_sum["A"]
assert abs(L_no_translation - L) < 1e-3

# Rescaling a small hbar: negligible for equal atom numbers, else a logarithm.
s = 0.01
equal_change = quantum_difference(T0, s) - quantum_difference(T0, s / 2)


def unequal_difference(scale):
    return (2 * quantum_free_energy(w["B"], T0, scale)
            - quantum_free_energy(w["A"], T0, scale))


unequal_change = unequal_difference(s) - unequal_difference(s / 2)
assert abs(equal_change) < 1e-3 * meV
assert abs(unequal_change - 9 * k * T0 * np.log(2)) < 1e-3 * meV
assert abs(quantum_difference(T0, s) - k * T0 * L) < 1e-3 * meV


# First quantum correction from the trace of the dynamical matrix.
def trace_moment(name):
    lay, plane = PHASES[name]["layers"], PHASES[name]["plane"]
    return 1.5 * sum((4*plane[lay[j]] + bond(lay, j) + bond(lay, (j-1) % 6))
                     / MASS[lay[j]] for j in range(6))


for name in "AB":
    assert np.isclose(trace_moment(name), per_formula(w[name]**2), rtol=1e-9)
moment_change = trace_moment("B") - trace_moment("A")


def correction(T):
    return hbar**2 * moment_change / (24 * k * T)


exact_correction = quantum_difference(T0) - k * T0 * L
assert np.isclose(exact_correction, correction(T0), rtol=0.03)


# Entropy and vibrational energy by finite differences.
def entropy_difference(T, scale=1.0):
    return -(quantum_difference(T + 1, scale)
             - quantum_difference(T - 1, scale)) / 2


assert np.isclose(entropy_difference(T0, 0.05), -k * L, rtol=1e-3)
vib_energy = quantum_difference(T0) + T0 * entropy_difference(T0)
assert np.isclose(vib_energy, 2 * correction(T0), rtol=0.04)

# Low-temperature limit is the zero-point difference.
zero_point = 0.5 * hbar * (per_formula(w["B"]) - per_formula(w["A"]))
assert abs(quantum_difference(5.0) - zero_point) < 0.01 * meV

# Crossover temperature: formula against a root of the quantum difference.
assert static_difference * L < 0
T_classical = -static_difference / (k * L)


def crossing(scale):
    return brentq(lambda T: static_difference + quantum_difference(T, scale),
                  100.0, 5000.0)


assert np.isclose(crossing(0.01), T_classical, rtol=1e-4)
T_quantum = crossing(1.0)

# Some neglected effects, sized with rough inputs at T0.
dos_change = 0.3 / eV
electronic = np.pi**2 / 6 * (k * T0)**2 * dos_change
e = np.linspace(0, 3 * eV, 60001)
f = np.log1p(np.exp(-e / (k * T0)))
band = 2 * k * T0 * dos_change * (f.sum() - (f[0] + f[-1]) / 2) * (e[1] - e[0])
assert np.isclose(band, electronic, rtol=1e-5)

volume, bulk = 0.042e-27, 150e9
gruneisen_A, gruneisen_B = 1.6, 1.8


def expansion_gain(gamma, T):
    """Free energy gained by relaxing the volume; omega ~ V**(-gamma)."""
    stiffness, push = bulk * volume / eV, 9 * gamma * k * T / eV
    best = minimize_scalar(
        lambda z: 0.5 * stiffness * z**2 - push * np.log1p(z),
        bounds=(-0.1, 0.3), method="bounded", options={"xatol": 1e-10})
    return -best.fun * eV


leading = (9 * gruneisen_A * k * 100.0)**2 / (2 * bulk * volume)
assert np.isclose(expansion_gain(gruneisen_A, 100.0), leading, rtol=0.01)
expansion = expansion_gain(gruneisen_B, T0) - expansion_gain(gruneisen_A, T0)
thickness, interface_change = 30e-9, 0.1
interface = interface_change * volume / thickness
stress, volume_mismatch = 1e9, 0.01
stress_work = stress * (2 / 3) * volume_mismatch * volume
kelvin_per_meV = meV / (k * abs(L))

print("All energies are per formula unit; differences are B - A")
print("A = C49 stand-in, B = C54 stand-in")
print(f"masses M, X: {MASS['M']/amu:.0f}, {MASS['X']/amu:.0f} u")
for name in "AB":
    q = PHASES[name]
    print(f"{name}: stacking {q['layers']}, in-plane springs M, X: "
          f"{q['plane']['M']:.0f}, {q['plane']['X']:.0f} N/m")
print("interlayer springs MM, MX, XX: "
      + ", ".join(f"{g:.0f}" for g in INTERLAYER.values()) + " N/m")
print(f"static energy difference: {static_difference/meV:.1f} meV")
print("branch: geometric mean frequency A, B (THz), ratio B/A")
branch = {p: np.exp(np.log(w[p]).mean(axis=0)) / (2e12*np.pi) for p in "AB"}
for j in range(6):
    fa, fb = branch["A"][j], branch["B"][j]
    print(f"  {j+1}: {fa:.3f}, {fb:.3f}, {fb/fa:.4f}")
mean = {p: np.exp(np.log(w[p]).mean()) / (2e12*np.pi) for p in "AB"}
print(f"overall geometric mean A, B: {mean['A']:.3f}, {mean['B']:.3f} THz")
print(f"overall frequency ratio B/A: {mean['B']/mean['A']:.5f}")
top = max(w["A"].max(), w["B"].max())
print(f"highest frequency on the grid: {top/(2e12*np.pi):.2f} THz")
print(f"L from frequencies: {L:.4f}")
print(f"L from force-constant determinants: {L_det:.4f}")
print(f"L on coarser grid: {L_coarse:.4f}")
print(f"L with translations omitted: {L_no_translation:.4f}")
print(f"classical entropy difference: {-L:.4f} k")
print(f"classical entropy difference: {-k*L/meV:.5f} meV/K")
print("T (K): k T L, classical dF, quantum dF (meV)")
for T in (300.0, 600.0, 800.0, 1000.0, 1200.0):
    print(f"  {T:.0f}: {k*T*L/meV:.2f}, {(static_difference+k*T*L)/meV:.2f}, "
          f"{(static_difference+quantum_difference(T))/meV:.2f}")
print("T (K): largest hbar*omega/kT, quantum correction exact, leading (meV)")
for T in (300.0, 1000.0):
    print(f"  {T:.0f}: {hbar*top/(k*T):.2f}, "
          f"{(quantum_difference(T)-k*T*L)/meV:.3f}, {correction(T)/meV:.3f}")
print(f"zero-point energy difference: {zero_point/meV:.2f} meV")
print(f"quantum vibrational dU at 1000 K: {vib_energy/meV:.3f} meV")
print(f"crossover, classical: {T_classical:.0f} K = {T_classical-273.15:.0f} C")
print(f"crossover, quantum: {T_quantum:.0f} K = {T_quantum-273.15:.0f} C")
print(f"halving a small hbar, equal atoms: {abs(equal_change)/meV:.1e} meV change")
print(f"halving a small hbar, 6 against 3 atoms: {unequal_change/meV:.2f} meV change")
print(f"1% error in mean ratio at 1000 K: {9*k*T0*np.log(1.01)/meV:.2f} meV")
print(f"crossover shift per meV, linear: {kelvin_per_meV:.1f} K")
print("Some neglected effects at 1000 K, magnitudes from rough inputs:")
print(f"  electronic, DOS change {dos_change*eV:.1f} /eV: "
      f"{electronic/meV:.2f} meV")
print(f"  expansion, Gruneisen {gruneisen_A} and {gruneisen_B}: "
      f"{expansion/meV:.2f} meV")
print(f"  (bulk modulus {bulk/1e9:.0f} GPa, volume {volume*1e27:.3f} nm^3)")
print(f"  interface, {interface_change:.1f} J/m^2 on {thickness*1e9:.0f} nm: "
      f"{interface/meV:.2f} meV")
print(f"  stress, {stress/1e9:.0f} GPa biaxial, {100*volume_mismatch:.0f}% "
      f"volume change: {stress_work/meV:.2f} meV")
print("verified")
```

It prints:

```
All energies are per formula unit; differences are B - A
A = C49 stand-in, B = C54 stand-in
masses M, X: 48, 28 u
A: stacking MMXXXX, in-plane springs M, X: 30, 35 N/m
B: stacking MXMXXX, in-plane springs M, X: 30, 30 N/m
interlayer springs MM, MX, XX: 20, 30, 40 N/m
static energy difference: 20.0 meV
branch: geometric mean frequency A, B (THz), ratio B/A
  1: 6.159, 6.288, 1.0211
  2: 7.120, 6.886, 0.9672
  3: 8.744, 8.481, 0.9699
  4: 9.887, 9.864, 0.9977
  5: 11.186, 10.199, 0.9118
  6: 12.212, 11.581, 0.9483
overall geometric mean A, B: 8.961, 8.681 THz
overall frequency ratio B/A: 0.96870
highest frequency on the grid: 15.17 THz
L from frequencies: -0.2862
L from force-constant determinants: -0.2862
L on coarser grid: -0.2862
L with translations omitted: -0.2862
classical entropy difference: 0.2862 k
classical entropy difference: 0.02466 meV/K
T (K): k T L, classical dF, quantum dF (meV)
  300: -7.40, 12.60, 10.72
  600: -14.80, 5.20, 4.22
  800: -19.73, 0.27, -0.47
  1000: -24.66, -4.66, -5.26
  1200: -29.60, -9.60, -10.09
T (K): largest hbar*omega/kT, quantum correction exact, leading (meV)
  300: 2.43, -1.883, -1.990
  1000: 0.73, -0.594, -0.597
zero-point energy difference: -6.56 meV
quantum vibrational dU at 1000 K: -1.181 meV
crossover, classical: 811 K = 538 C
crossover, quantum: 780 K = 507 C
halving a small hbar, equal atoms: 4.5e-05 meV change
halving a small hbar, 6 against 3 atoms: 537.58 meV change
1% error in mean ratio at 1000 K: 7.72 meV
crossover shift per meV, linear: 40.5 K
Some neglected effects at 1000 K, magnitudes from rough inputs:
  electronic, DOS change 0.3 /eV: 3.66 meV
  expansion, Gruneisen 1.6 and 1.8: 4.96 meV
  (bulk modulus 150 GPa, volume 0.042 nm^3)
  interface, 0.1 J/m^2 on 30 nm: 0.87 meV
  stress, 1 GPa biaxial, 1% volume change: 1.75 meV
verified
```
